# The Goldsmid-Sharp gap estimate and unequal electron and hole weighted mobilities: test program

```python
"""Goldsmid-Sharp gap estimate E_GS = 2 e |S| T from two-band conduction.

Result under test (Boltzmann statistics, parabolic bands, tau ~ E^r):
  largest e|S|/k over doping at fixed T = G(a) + ln(b)/2 for negative S,
                                          G(a) - ln(b)/2 for positive S,
  G(a) = sqrt(a(a-1)) - arccosh(sqrt(a)),  a = r + 5/2 + eps/2,
  eps = gap/kT,  b = electron/hole weighted-mobility ratio.
The peak of S(T) at fixed doping is a different, lower maximum; its
stationarity condition and an extrinsic-side formula are tested too.
eta = (chemical potential - conduction edge)/kT; s = e S/k.
Independent side: quadrature of transport integrals, charge neutrality
solved numerically, and direct numerical maximization.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

K_EV = const.k / const.e              # Boltzmann constant, eV/K
GAP = 0.30                            # eV
MASS_N, MOB_N = 3.0, 30.0             # m_e, cm2/Vs
HOLES_MAIN = (2.0, 10.0)              # m_e, cm2/Vs
HOLES_SLOW = (2.0, 1.0)
HOLES_EQUAL = (MASS_N, MOB_N)
DOPING = 1e19                         # cm^-3

nodes, weights = np.polynomial.legendre.leggauss(240)
X = 30.0 * (nodes + 1.0)              # carrier energy / kT, 0..60
WX = 30.0 * weights
ROOT_X = np.linspace(0.0, 8.0, 401)   # square root of energy / kT
STEP = ROOT_X[1] - ROOT_X[0]


def moments(eta, r, beta, fermi):
    """Conductivity integral and its (x - eta) moment for one band.
    beta = Kane nonparabolicity times kT (used with r = -1/2)."""
    if beta > 0:
        spectrum = X * (1 + beta * X) / (1 + 2 * beta * X) ** 2
    else:
        spectrum = X ** (r + 1.5)
    if fermi:
        window = 0.25 / np.cosh(0.5 * (X - eta)) ** 2
    else:
        window = np.exp(eta - X)
    kernel = WX * spectrum * window
    return kernel.sum(), (kernel * (X - eta)).sum()


def seebeck(eta, eps, b, r=-0.5, beta=0.0, fermi=False):
    """Two-band e S/k from the transport integrals."""
    cond_n, heat_n = moments(eta, r, beta, fermi)
    cond_p, heat_p = moments(-eta - eps, r, beta, fermi)
    return (heat_p - b * heat_n) / (cond_p + b * cond_n)


def doping_peak(eps, b, kind, r=-0.5, fermi=False):
    """Largest |s| over doping at fixed T; kind = +1 negative S, -1 positive S."""
    middle = -0.5 * eps - 0.5 * np.log(b)
    limits = (middle, middle + 6) if kind > 0 else (middle - 6, middle)
    found = minimize_scalar(
        lambda eta: kind * seebeck(eta, eps, b, r, 0.0, fermi),
        bounds=limits, method="bounded", options={"xatol": 1e-9})
    return -found.fun


def G(a):
    return np.sqrt(a * (a - 1)) - np.arccosh(np.sqrt(a))


def weighted_ratio(holes):
    return MOB_N / holes[1] * (MASS_N / holes[0]) ** 1.5


def band_density(mass, T):
    """Effective density of states, cm^-3."""
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * T
                   / const.h ** 2) ** 1.5


def filling(eta, beta, fermi):
    """Carrier density / effective density of states."""
    y = ROOT_X ** 2
    states = 2 * y * np.sqrt(1 + beta * y) * (1 + 2 * beta * y)
    occupied = 1 / (1 + np.exp(y - eta)) if fermi else np.exp(eta - y)
    return 2 / np.sqrt(np.pi) * STEP * (states * occupied).sum()


def sample(T, kind, holes, fermi=False, r=-0.5, kane=False, slope=0.0):
    """State of a sample of fixed net doping at temperature T."""
    gap = GAP - slope * (T - 300.0)
    eps = gap / (K_EV * T)
    beta = K_EV * T / gap if kane else 0.0
    dens_n = band_density(MASS_N, T)
    dens_p = band_density(holes[0], T)

    def charge(eta):
        return (dens_n * filling(eta, beta, fermi)
                - dens_p * filling(-eta - eps, beta, fermi)
                - kind * DOPING) / DOPING

    eta = brentq(charge, -eps - 15, 15, xtol=1e-13)
    s = seebeck(eta, eps, weighted_ratio(holes), r, beta, fermi)
    n = dens_n * filling(eta, beta, fermi)
    p = dens_p * filling(-eta - eps, beta, fermi)
    return dict(T=T, s=-kind * s, eta=eta, eps=eps, gap=gap, n=n, p=p)


def temperature_peak(kind, holes, **options):
    """Sample state at the maximum of majority-sign |S| over T."""
    grid = np.arange(150.0, 901.0, 25.0)
    values = [sample(T, kind, holes, **options)["s"] for T in grid]
    i = int(np.argmax(values))
    assert 0 < i < len(grid) - 1
    found = minimize_scalar(
        lambda T: -sample(T, kind, holes, **options)["s"],
        bounds=(grid[i - 1], grid[i + 1]), method="bounded",
        options={"xatol": 1e-6})
    state = sample(found.x, kind, holes, **options)
    state["E"] = 2 * K_EV * state["T"] * state["s"]
    return state


# Compact two-band form against transport quadrature
for r in (-0.5, 0.5):
    for eps, b, eta in ((5, 1, -2), (8, 10, -6), (12, 0.2, -4)):
        a = r + 2.5 + eps / 2
        u = -eta - eps / 2 - 0.5 * np.log(b)
        compact = a * np.tanh(u) - u - 0.5 * np.log(b)
        assert abs(compact - seebeck(eta, eps, b, r)) < 1e-8

# Doping optimum against direct maximization
for r in (-0.5, 0.5):
    for eps in (5.0, 10.0, 20.0):
        for b in (1.0, 5.0, 30.0):
            for kind in (1, -1):
                formula = G(r + 2.5 + eps / 2) + kind * 0.5 * np.log(b)
                assert abs(doping_peak(eps, b, kind, r) - formula) < 1e-7

# Large-a form: the remainder is positive and of order 1/(4a)
for a in (5.0, 8.0, 15.0):
    remainder = 2 * G(a) - (2 * a - 1 - np.log(4 * a))
    assert 0 < remainder < 0.3 / a

eps_exact = brentq(lambda y: 2 * doping_peak(y, 1.0, 1) - y, 2, 20)
assert abs(2 * G(2 + eps_exact / 2) - eps_exact) < 1e-6

print(f"Gap {GAP:.2f} eV; net doping {DOPING:.1e} cm^-3")
print(f"Masses n, p: {MASS_N:.1f}, {HOLES_MAIN[0]:.1f} m_e")
print(f"Mobilities n, p, slow p: {MOB_N:.0f}, {HOLES_MAIN[1]:.0f}, "
      f"{HOLES_SLOW[1]:.0f} cm2/Vs")
print(f"Weighted-mobility ratio b: main {weighted_ratio(HOLES_MAIN):.2f}, "
      f"slow holes {weighted_ratio(HOLES_SLOW):.1f}")
print(f"b=1, doping optimum: rule exact at gap/kT = {eps_exact:.2f}")
for eps in (5, 10, 20):
    print(f"  gap/kT={eps}: E_GS/gap = {2 * G(2 + eps / 2) / eps:.3f}")

# Peak of S(T) at fixed doping
print("Peak of S(T), Boltzmann; FD = Fermi-Dirac rerun")
main = {}
for label, holes, kinds in (("equal", HOLES_EQUAL, (1,)),
                            ("main", HOLES_MAIN, (1, -1)),
                            ("slow", HOLES_SLOW, (1, -1))):
    b = weighted_ratio(holes)
    for kind in kinds:
        q = temperature_peak(kind, holes)
        eps, a = q["eps"], 2 + q["eps"] / 2
        u = -q["eta"] - eps / 2 - 0.5 * np.log(b)
        right = 1 + (eps / (3 + eps) * np.tanh(u)
                     * (q["n"] + q["p"]) / (q["n"] - q["p"]))
        assert abs(a / np.cosh(u) ** 2 - right) < 1e-4
        kappa = (MOB_N / holes[1]) ** kind
        A = a + 0.5 * (kappa - 1) * eps / (3 + eps)
        approx = (2 * a - 3 * a / ((3 + eps) * A)
                  - np.log(4 * A * (3 + eps) / 3) + kind * np.log(b))
        assert abs(approx - 2 * q["s"]) < 0.15
        optimum = G(a) + kind * 0.5 * np.log(b)
        assert q["s"] < optimum
        fd = temperature_peak(kind, holes, fermi=True)
        kT = K_EV * q["T"]
        name = label + (" n" if kind > 0 else " p")
        eta_major = q["eta"] if kind > 0 else -q["eta"] - eps
        minority = q["p"] / q["n"] if kind > 0 else q["n"] / q["p"]
        print(f"{name}: T_max={q['T']:.1f} K, "
              f"|S|={1e6 * K_EV * q['s']:.1f} uV/K, E_GS={q['E']:.3f} eV")
        print(f"   gap/kT={eps:.2f}, a={a:.2f}, u={u:.2f}, "
              f"majority eta={eta_major:.2f}")
        print(f"   minority/majority density={minority:.4f}, "
              f"kT ln b={kT * np.log(b):.3f} eV")
        print(f"   E_GS: extrinsic formula {kT * approx:.3f}, "
              f"doping optimum {2 * kT * optimum:.3f} eV")
        print(f"   FD: T_max={fd['T']:.1f} K, E_GS={fd['E']:.3f} eV")
        main[name] = (q, fd)

# Order of the estimates in the samples chosen here, not a general rule
assert main["slow n"][0]["E"] > main["main n"][0]["E"]
assert main["main n"][0]["E"] > main["equal n"][0]["E"]
assert main["equal n"][0]["E"] > main["main p"][0]["E"]
assert main["main p"][0]["E"] > main["slow p"][0]["E"]

# Doping optimum at one temperature, with and without degeneracy
T0 = 400.0
kT0 = K_EV * T0
eps0 = GAP / kT0
print(f"Doping optimum at {T0:.0f} K, kT={kT0:.5f} eV: E_GS in eV (n: negative S, p: positive S)")
fd_pair = {}
for b in (1.0, 10.0, 100.0):
    ideal = [2 * kT0 * (G(2 + eps0 / 2) + k * 0.5 * np.log(b))
             for k in (1, -1)]
    full = [2 * kT0 * doping_peak(eps0, b, k, fermi=True) for k in (1, -1)]
    assert full[1] > ideal[1]         # degeneracy raises the p-type value
    fd_pair[b] = full
    print(f"  b={b:.0f}: n {ideal[0]:.3f} (FD {full[0]:.3f}), "
          f"p {ideal[1]:.3f} (FD {full[1]:.3f})")

# Recover gap and b from Fermi-Dirac "data" of both carrier types
high, low = fd_pair[10.0]
b_found = np.exp((high - low) / (2 * kT0))
mean = 0.5 * (high + low)
gap_found = kT0 * brentq(lambda y: 2 * G(2 + y / 2) - mean / kT0, 0.1, 40)
assert abs(gap_found - GAP) < 0.05 * GAP
assert abs(np.log(b_found / 10.0)) < 0.2
print(f"Recovered from FD pair, b=10: mean E_GS={mean:.3f} eV, "
      f"gap={gap_found:.3f} eV, b={b_found:.2f}")

# Size of neglected effects, each added to the Fermi-Dirac model
SLOPE = 1e-4                          # eV/K, gap falls from 0.30 eV at 300 K
print("Neglected effects on main case (each added to FD)")
for kind, name in ((1, "n"), (-1, "p")):
    kane = temperature_peak(kind, HOLES_MAIN, fermi=True, kane=True)
    scat = temperature_peak(kind, HOLES_MAIN, fermi=True, r=0.5)
    fall = temperature_peak(kind, HOLES_MAIN, fermi=True, slope=SLOPE)
    print(f"  {name}: Kane 1/gap: E_GS={kane['E']:.3f} eV; "
          f"r=+1/2: E_GS={scat['E']:.3f} eV")
    print(f"  {name}: gap slope -{SLOPE:.0e} eV/K: E_GS={fall['E']:.3f} eV, "
          f"gap at T_max={fall['gap']:.3f} eV")

print("ALL CHECKS PASSED")
```

Output:

```
Gap 0.30 eV; net doping 1.0e+19 cm^-3
Masses n, p: 3.0, 2.0 m_e
Mobilities n, p, slow p: 30, 10, 1 cm2/Vs
Weighted-mobility ratio b: main 5.51, slow holes 55.1
b=1, doping optimum: rule exact at gap/kT = 6.56
  gap/kT=5: E_GS/gap = 1.034
  gap/kT=10: E_GS/gap = 0.970
  gap/kT=20: E_GS/gap = 0.958
Peak of S(T), Boltzmann; FD = Fermi-Dirac rerun
equal n: T_max=337.9 K, |S|=398.5 uV/K, E_GS=0.269 eV
   gap/kT=10.30, a=7.15, u=-2.41, majority eta=-2.74
   minority/majority density=0.0080, kT ln b=0.000 eV
   E_GS: extrinsic formula 0.269, doping optimum 0.291 eV
   FD: T_max=337.9 K, E_GS=0.270 eV
main n: T_max=391.3 K, |S|=415.9 uV/K, E_GS=0.326 eV
   gap/kT=8.90, a=6.45, u=-2.36, majority eta=-2.94
   minority/majority density=0.0267, kT ln b=0.058 eV
   E_GS: extrinsic formula 0.325, doping optimum 0.350 eV
   FD: T_max=391.5 K, E_GS=0.326 eV
main p: T_max=325.0 K, |S|=341.5 uV/K, E_GS=0.222 eV
   gap/kT=10.71, a=7.36, u=2.42, majority eta=-2.08
   minority/majority density=0.0026, kT ln b=0.048 eV
   E_GS: extrinsic formula 0.222, doping optimum 0.242 eV
   FD: T_max=325.1 K, E_GS=0.223 eV
slow n: T_max=455.6 K, |S|=432.6 uV/K, E_GS=0.394 eV
   gap/kT=7.64, a=5.82, u=-2.76, majority eta=-3.07
   minority/majority density=0.1204, kT ln b=0.157 eV
   E_GS: extrinsic formula 0.397, doping optimum 0.453 eV
   FD: T_max=456.5 K, E_GS=0.396 eV
slow p: T_max=272.9 K, |S|=320.3 uV/K, E_GS=0.175 eV
   gap/kT=12.76, a=8.38, u=2.56, majority eta=-1.82
   minority/majority density=0.0002, kT ln b=0.094 eV
   E_GS: extrinsic formula 0.175, doping optimum 0.194 eV
   FD: T_max=273.0 K, E_GS=0.176 eV
Doping optimum at 400 K, kT=0.03447 eV: E_GS in eV (n: negative S, p: positive S)
  b=1: n 0.293 (FD 0.294), p 0.293 (FD 0.294)
  b=10: n 0.373 (FD 0.373), p 0.214 (FD 0.217)
  b=100: n 0.452 (FD 0.453), p 0.135 (FD 0.144)
Recovered from FD pair, b=10: mean E_GS=0.295 eV, gap=0.302 eV, b=9.62
Neglected effects on main case (each added to FD)
  n: Kane 1/gap: E_GS=0.303 eV; r=+1/2: E_GS=0.388 eV
  n: gap slope -1e-04 eV/K: E_GS=0.315 eV, gap at T_max=0.292 eV
  p: Kane 1/gap: E_GS=0.210 eV; r=+1/2: E_GS=0.276 eV
  p: gap slope -1e-04 eV/K: E_GS=0.220 eV, gap at T_max=0.298 eV
ALL CHECKS PASSED
```
